# The [S II] 6716/6731 Line Ratio from a Three-Level Balance: test program

```python
"""
Three-level balance for the [S II] ratio R = j(6716)/j(6731).
Levels: 1 = 4S(3/2), 2 = 2D(3/2), 3 = 2D(5/2); n = electron density.
Result under test:
    R(n) = (R0 + Rinf*n/nstar) / (1 + n/nstar)
R0 is the low-density limit, Rinf the high-density limit and nstar the
density at which R is the mean of the two.
A = decay rate (1/s), q = collision rate coefficient (cm^3/s),
U = Maxwell-averaged collision strength, g = statistical weight.
The atomic data are rough, rounded inputs. Higher terms are left out.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from sympy import Rational
from sympy.physics.wigner import clebsch_gordan

G = np.array([4.0, 4.0, 6.0])
LAM21, LAM31 = 6731e-10, 6716e-10          # metres
ENERGY = np.array([0.0, sc.h * sc.c / LAM21, sc.h * sc.c / LAM31])
BETA = 1e6 * sc.hbar**2 * np.sqrt(2 * np.pi / sc.k) / sc.m_e**1.5
# densities (cm^-3) standing for the two limits; the remainder of order
# n/nstar or nstar/n is then far below the tolerances used
N_LOW, N_HIGH = 1e-3, 1e11


def collision_rates(U12, U13, U23, T):
    """q[i, j] is the rate coefficient for i -> j, in cm^3/s."""
    q = np.zeros((3, 3))
    for i, j, U in ((0, 1, U12), (0, 2, U13), (1, 2, U23)):
        q[j, i] = BETA * U / (G[j] * np.sqrt(T))
        boltz = np.exp(-(ENERGY[j] - ENERGY[i]) / (sc.k * T))
        q[i, j] = G[j] / G[i] * q[j, i] * boltz
    return q


def populations(n, A21, A31, A32, q):
    """Steady state of the full rate matrix, total population one."""
    rate = n * q.copy()
    rate[1, 0] += A21
    rate[2, 0] += A31
    rate[2, 1] += A32
    M = rate.T - np.diag(rate.sum(axis=1))
    M[0, :] = 1.0
    return np.linalg.solve(M, np.array([1.0, 0.0, 0.0]))


def ratio_matrix(n, A21, A31, A32, q):
    p = populations(n, A21, A31, A32, q)
    return p[2] * A31 * ENERGY[2] / (p[1] * A21 * ENERGY[1])


def ratio_parameters(A21, A31, A32, q, T):
    """Derived formulas for R0, Rinf and nstar."""
    r = q[0, 2] / q[0, 1]
    R0 = LAM21 / LAM31 * r * A31 / (A31 + (1 + r) * A32)
    boltz = np.exp(-(ENERGY[2] - ENERGY[1]) / (sc.k * T))
    Rinf = LAM21 / LAM31 * G[2] / G[1] * A31 / A21 * boltz
    top = q[0, 1] * (A31 + A32) + q[0, 2] * A32
    bottom = q[0, 1] * (q[2, 0] + q[2, 1]) + q[0, 2] * q[2, 1]
    return R0, Rinf, top / bottom


def ratio_formula(n, R0, Rinf, nstar):
    return (R0 + Rinf * n / nstar) / (1 + n / nstar)


def density_from_ratio(R, R0, Rinf, nstar):
    return nstar * (R0 - R) / (R - Rinf)


def maxwell_rate(i, j, U, T):
    """Average of v*sigma for a constant collision strength."""
    kT = sc.k * T
    x0 = max(0.0, (ENERGY[j] - ENERGY[i]) / kT)

    def integrand(x):
        E = x * kT
        speed = np.sqrt(2 * E / sc.m_e)
        sigma = np.pi * sc.hbar**2 * U / (2 * sc.m_e * E * G[i])
        weight = 2 / np.sqrt(np.pi) * np.sqrt(x) * np.exp(-x)
        return 1e6 * speed * sigma * weight

    return quad(integrand, x0, x0 + 60, epsabs=0, epsrel=1e-9,
                limit=200)[0]


def coupling(a, b, c):
    """Clebsch-Gordan array [M, m1, m2]; arguments are doubled momenta."""
    C = np.zeros((c + 1, a + 1, b + 1))
    for i, m1 in enumerate(range(-a, a + 1, 2)):
        for j, m2 in enumerate(range(-b, b + 1, 2)):
            M = m1 + m2
            if abs(M) <= c:
                args = [Rational(v, 2) for v in (a, b, c, m1, m2, M)]
                C[(M + c) // 2, i, j] = float(clebsch_gordan(*args))
    return C


def level_strength(Si, Li, Ji, Jf, ST, LT, l_in, l_out):
    """Summed |amplitude|^2 from level Ji to level Jf of a 2D term when
    total spin ST and total orbital momentum LT are conserved.
    All arguments are doubled angular momenta."""
    amp = np.einsum('ase,blf,atg,bmh,psl,qtm->pqefgh',
                    coupling(1, 1, ST), coupling(4, l_out, LT),
                    coupling(Si, 1, ST), coupling(Li, l_in, LT),
                    coupling(1, 4, Jf), coupling(Si, Li, Ji),
                    optimize=True)
    return np.sum(amp**2)


# ---- inputs of the worked example
T = 1.0e4
A21, A31, A32 = 8.8e-4, 2.6e-4, 3.0e-7
U_TOTAL, U23 = 7.0, 7.5
U12, U13 = U_TOTAL * 4 / 10, U_TOTAL * 6 / 10
q = collision_rates(U12, U13, U23, T)
R0, Rinf, nstar = ratio_parameters(A21, A31, A32, q, T)

# ---- rate coefficients against quadrature of the cross-section
for i, j, U in ((0, 1, U12), (1, 0, U12), (0, 2, U13), (2, 0, U13),
                (1, 2, U23), (2, 1, U23)):
    assert np.isclose(maxwell_rate(i, j, U, T), q[i, j], rtol=1e-6, atol=0)

# ---- the 6:4 rule from explicit angular-momentum coupling
channel_ratios = []
for l_in, l_out in ((0, 4), (2, 2), (4, 0), (4, 4), (6, 2)):
    w5 = level_strength(3, 0, 3, 5, 2, l_in, l_in, l_out)
    w3 = level_strength(3, 0, 3, 3, 2, l_in, l_in, l_out)
    channel_ratios.append(w5 / w3)
assert np.allclose(channel_ratios, G[2] / G[1], rtol=1e-10)
# one selected level of a 2P term: the rule must be able to fail
counter = (level_strength(1, 2, 1, 5, 2, 2, 2, 2)
           / level_strength(1, 2, 1, 3, 2, 2, 2, 2))
assert abs(counter - 1.5) > 0.1

# ---- ratio formula against the matrix, example and random data
grid = np.logspace(-1, 8, 60)
R_grid = np.array([ratio_matrix(n, A21, A31, A32, q) for n in grid])
assert np.allclose(R_grid, ratio_formula(grid, R0, Rinf, nstar),
                   rtol=1e-8)
assert np.all(np.diff(R_grid) < 0)
rng = np.random.default_rng(4)
for _ in range(100):
    Tr = rng.uniform(5e3, 2e4)
    qr = collision_rates(*rng.uniform(0.5, 10, 3), Tr)
    Ar = 10 ** rng.uniform(-5, -2, 3)
    pars = ratio_parameters(*Ar, qr, Tr)
    for n in 10 ** rng.uniform(0, 6, 4):
        assert np.isclose(ratio_matrix(n, *Ar, qr),
                          ratio_formula(n, *pars), rtol=1e-7)

# ---- limits, midpoint and inversion
assert np.isclose(ratio_matrix(N_LOW, A21, A31, A32, q), R0, rtol=1e-5)
assert np.isclose(ratio_matrix(N_HIGH, A21, A31, A32, q), Rinf, rtol=1e-5)
assert abs(R0 - 1.5) < 0.02 and abs(Rinf - 0.44) < 0.01
R_mid = ratio_matrix(nstar, A21, A31, A32, q)
assert np.isclose(R_mid, (R0 + Rinf) / 2, rtol=1e-8)
n_low = density_from_ratio(0.95 * R0, R0, Rinf, nstar)
n_high = density_from_ratio(1.05 * Rinf, R0, Rinf, nstar)
n_unit = density_from_ratio(1.0, R0, Rinf, nstar)
for n, target in ((n_low, 0.95 * R0), (n_high, 1.05 * Rinf),
                  (n_unit, 1.0)):
    assert np.isclose(ratio_matrix(n, A21, A31, A32, q), target,
                      rtol=1e-8)

# ---- critical densities do not yet give the high-density limit
nc2 = A21 / (q[1, 0] + q[1, 2])
nc3 = (A31 + A32) / (q[2, 0] + q[2, 1])
R_nc2 = ratio_matrix(nc2, A21, A31, A32, q)
R_nc3 = ratio_matrix(nc3, A21, A31, A32, q)
assert min(R_nc2, R_nc3) > 1.2 * Rinf

# ---- effect of 2D-2D collisions, of A32 and of the line A value
q_off = collision_rates(U12, U13, 0.0, T)
nstar_off = ratio_parameters(A21, A31, A32, q_off, T)[2]
R_off_low = ratio_matrix(N_LOW, A21, A31, A32, q_off)
R_off_high = ratio_matrix(N_HIGH, A21, A31, A32, q_off)
assert np.isclose(R_off_low, R0, rtol=1e-5)
assert np.isclose(R_off_high, Rinf, rtol=1e-5)
R_off_mid = ratio_matrix(nstar_off, A21, A31, A32, q_off)
assert np.isclose(R_off_mid, (R0 + Rinf) / 2, rtol=1e-8)
assert nstar_off > 2 * nstar
R_noA32 = np.array([ratio_matrix(n, A21, A31, 0.0, q) for n in grid])
A32_effect = np.max(np.abs(R_noA32 / R_grid - 1))
assert A32_effect < 0.01
R0_up = ratio_matrix(N_LOW, A21, 1.1 * A31, A32, q)
Rinf_up = ratio_matrix(N_HIGH, A21, 1.1 * A31, A32, q)
assert abs(R0_up / R0 - 1) < 0.001
assert np.isclose(Rinf_up / Rinf, 1.1, rtol=1e-4)

# ---- printed numbers
delta = ENERGY[2] - ENERGY[1]
print(f"temperature T = {T:.0f} K")
print(f"wavelengths: 3->1 {LAM31*1e10:.0f}, 2->1 {LAM21*1e10:.0f} angstrom")
print(f"input A31 = {A31:.1e} 1/s")
print(f"input A21 = {A21:.1e} 1/s")
print(f"input A32 = {A32:.1e} 1/s")
print(f"collision strengths U12, U13, U23 = {U12:.1f}, {U13:.1f}, {U23:.1f}")
print(f"beta = {BETA:.4e} cm^3 K^(1/2)/s")
print(f"2D splitting = {delta/sc.e*1e3:.3f} meV")
print(f"splitting/kT = {delta/(sc.k*T):.5f}")
print(f"exp(-splitting/kT) = {np.exp(-delta/(sc.k*T)):.5f}")
print(f"wavelength factor 6731/6716 = {LAM21/LAM31:.5f}")
for i, j in ((1, 0), (2, 0), (2, 1), (1, 2), (0, 1), (0, 2)):
    print(f"q{i+1}{j+1} = {q[i, j]:.4e} cm^3/s")
print(f"q13/q12 = {q[0, 2]/q[0, 1]:.4f}")
print(f"level feeding 5/2 : 3/2 from 4S = {channel_ratios[1]:.4f}")
print(f"same from 2P(1/2), counterexample = {counter:.4f}")
print(f"low-density limit R0 = {R0:.4f}")
print(f"R0 with A32 = 0: {ratio_parameters(A21, A31, 0.0, q, T)[0]:.4f}")
print(f"high-density limit Rinf = {Rinf:.4f}")
print(f"crossover density nstar = {nstar:.1f} cm^-3")
print(f"R at nstar = {R_mid:.4f}")
print(f"nstar without 2D-2D collisions = {nstar_off:.1f} cm^-3")
print(f"critical density of level 2 = {nc2:.1f} cm^-3")
print(f"critical density of level 3 = {nc3:.1f} cm^-3")
print(f"R at critical density of level 2 = {R_nc2:.4f}")
print(f"R at critical density of level 3 = {R_nc3:.4f}")
for n in (1e1, 1e2, 1e3, 1e4, 1e5):
    print(f"R at n = {n:.0f} cm^-3: {ratio_matrix(n, A21, A31, A32, q):.4f}")
print(f"R is 5% below R0 at n = {n_low:.1f} cm^-3")
print(f"R is 5% above Rinf at n = {n_high:.0f} cm^-3")
print(f"R = 1 at n = {n_unit:.1f} cm^-3")
print(f"largest effect of A32 on R = {100*A32_effect:.3f} percent")
print(f"A31 raised by 10%: R0 = {R0_up:.4f}, Rinf = {Rinf_up:.4f}")
print("every check passed")
```

Printed output:

```
temperature T = 10000 K
wavelengths: 3->1 6716, 2->1 6731 angstrom
input A31 = 2.6e-04 1/s
input A21 = 8.8e-04 1/s
input A32 = 3.0e-07 1/s
collision strengths U12, U13, U23 = 2.8, 4.2, 7.5
beta = 8.6291e-06 cm^3 K^(1/2)/s
2D splitting = 4.114 meV
splitting/kT = 0.00477
exp(-splitting/kT) = 0.99524
wavelength factor 6731/6716 = 1.00223
q21 = 6.0404e-08 cm^3/s
q31 = 6.0404e-08 cm^3/s
q32 = 1.0786e-07 cm^3/s
q23 = 1.6103e-07 cm^3/s
q12 = 7.1243e-09 cm^3/s
q13 = 1.0636e-08 cm^3/s
q13/q12 = 1.4929
level feeding 5/2 : 3/2 from 4S = 1.5000
same from 2P(1/2), counterexample = 0.6667
low-density limit R0 = 1.4919
R0 with A32 = 0: 1.4962
high-density limit Rinf = 0.4421
crossover density nstar = 791.8 cm^-3
R at nstar = 0.9670
nstar without 2D-2D collisions = 4316.7 cm^-3
critical density of level 2 = 3974.2 cm^-3
critical density of level 3 = 1546.9 cm^-3
R at critical density of level 2 = 0.6165
R at critical density of level 3 = 0.7975
R at n = 10 cm^-3: 1.4788
R at n = 100 cm^-3: 1.3742
R at n = 1000 cm^-3: 0.9060
R at n = 10000 cm^-3: 0.5191
R at n = 100000 cm^-3: 0.4503
R is 5% below R0 at n = 60.6 cm^-3
R is 5% above Rinf at n = 36819 cm^-3
R = 1 at n = 698.1 cm^-3
largest effect of A32 on R = 0.288 percent
A31 raised by 10%: R0 = 1.4923, Rinf = 0.4863
every check passed
```
